# Damping-Like Torkance of a Symmetric Tunnel Junction from Collinear Conductances: test program

```python
# Result under test: in a symmetric tunnel junction with weak, separable, elastic
# tunnelling, the damping-like torque per volt on one electrode has magnitude
#     hbar*sqrt(G_P^2 - G_AP^2)/(4e) * sin(theta).
# G_P, G_AP: conductances for parallel and antiparallel moments; theta: angle
# between moments; p: tunnelling spin polarization of an electrode.
# Independent road: scattering states of a tight-binding chain, with
# hbar = e = hopping = 1 and Fermi energy 0. Each lead has two site energies,
# for spin along and against its moment; the barrier is spin independent.
import numpy as np
from scipy import constants as const

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
UNIT = np.eye(2, dtype=complex)
HOP = -1.0
BARRIER_ENERGY = 3.0


def spin_matrix(moment, along, against):
    """Matrix with given eigenvalues for spin along and against the moment."""
    return ((along + against) / 2 * UNIT
            + (along - against) / 2 * np.tensordot(moment, PAULI, axes=1))


def lead_green(site_energy):
    """Retarded surface Green function of a semi-infinite chain at energy 0."""
    x = -site_energy
    return (x - 1j * np.sqrt(4 - x * x)) / 2


def chain(theta, barrier_sites, left, right):
    """Charge and spin flow L->R per unit filling of left and right states."""
    m_left = np.array([0.0, 0.0, 1.0])
    m_right = np.array([np.sin(theta), 0.0, np.cos(theta)])
    n = barrier_sites + 2
    ham = np.kron(HOP * (np.eye(n, k=1) + np.eye(n, k=-1)), UNIT)
    for site in range(1, n - 1):
        ham[2*site:2*site+2, 2*site:2*site+2] = BARRIER_ENERGY * UNIT
    ham[:2, :2] = spin_matrix(m_left, *left)
    ham[-2:, -2:] = spin_matrix(m_right, *right)
    sigma_l = np.zeros_like(ham)
    sigma_r = np.zeros_like(ham)
    sigma_l[:2, :2] = spin_matrix(m_left, *[lead_green(e) for e in left])
    sigma_r[-2:, -2:] = spin_matrix(m_right, *[lead_green(e) for e in right])
    green = np.linalg.inv(-ham - sigma_l - sigma_r)
    gamma_l = 1j * (sigma_l - sigma_l.conj().T)
    gamma_r = 1j * (sigma_r - sigma_r.conj().T)
    k = n // 2 - 1
    flows = []
    for gamma in (gamma_l, gamma_r):
        spectral = green @ gamma @ green.conj().T
        block = spectral[2*k:2*k+2, 2*k+2:2*k+4]
        charge = 2 * np.imag(HOP * np.trace(block)) / (2 * np.pi)
        spin = np.array([np.imag(HOP * np.trace(s @ block))
                         for s in PAULI]) / (2 * np.pi)
        flows.append((charge, spin))
    landauer = np.trace(gamma_l @ green @ gamma_r @ green.conj().T).real
    assert np.isclose(flows[0][0], landauer / (2 * np.pi), rtol=1e-6)
    return flows, m_left, m_right


def collinear(barrier_sites, left, right):
    return (chain(0.0, barrier_sites, left, right)[0][0][0],
            chain(np.pi, barrier_sites, left, right)[0][0][0])


def in_plane_torques(theta, barrier_sites, left, right):
    """Torque on R toward m_L, and on L toward m_R, per volt, if fully absorbed.

    Only the transverse spin flux in the barrier is computed. Its complete
    absorption by the electrodes is assumed, not tested: in a single chain
    the transverse spin precesses without decay.
    """
    flows, m_l, m_r = chain(theta, barrier_sites, left, right)
    spin = flows[0][1]
    toward_l = (m_l - np.cos(theta) * m_r) / np.sin(theta)
    toward_r = (m_r - np.cos(theta) * m_l) / np.sin(theta)
    return spin @ toward_l, -(spin @ toward_r)


def root(g_p, g_ap):
    return np.sqrt(g_p**2 - g_ap**2)


lead = (0.0, -1.6)
theta_test = np.radians(70)

# Convergence to the weak-tunnelling law as the barrier thickens.
thicknesses = (2, 4, 6, 8)
errors = []
for sites in thicknesses:
    gp, gap = collinear(sites, lead, lead)
    torque = in_plane_torques(theta_test, sites, lead, lead)[0]
    errors.append(abs(torque / (root(gp, gap) * np.sin(theta_test) / 4) - 1))
assert errors[3] < errors[2] / 10 < errors[1] / 100
assert errors[3] < 1e-5

# Angular laws of conductance, longitudinal spin flux and both torques.
gp, gap = collinear(8, lead, lead)
p_chain = np.sqrt((gp - gap) / (gp + gap))
for degrees in (20, 70, 90, 140):
    th = np.radians(degrees)
    flows, m_l, m_r = chain(th, 8, lead, lead)
    charge, spin = flows[0]
    assert np.isclose(charge, (gp + gap)/2 + (gp - gap)/2*np.cos(th), rtol=1e-4)
    for moment in (m_l, m_r):
        assert np.isclose(spin @ moment, root(gp, gap)*(1 + np.cos(th))/4,
                          rtol=1e-4)
    on_r, on_l = in_plane_torques(th, 8, lead, lead)
    assert np.isclose(on_r, root(gp, gap) * np.sin(th) / 4, rtol=1e-4)
    assert np.isclose(on_l, -on_r, rtol=1e-4)
    # Equilibrium flow has no in-plane part; bias gives no linear field-like part.
    from_l, from_r = flows[0][1], flows[1][1]
    assert np.max(np.abs((from_l + from_r)[[0, 2]])) < 1e-5 * on_r
    assert abs(from_l[1] - from_r[1]) < 1e-5 * abs(from_l[1] + from_r[1])

# Opposite polarization: same conductances, opposite torque.
flipped = lead[::-1]
assert np.allclose(collinear(8, flipped, flipped), (gp, gap), rtol=1e-6)
torque_plus = in_plane_torques(theta_test, 8, lead, lead)[0]
torque_minus = in_plane_torques(theta_test, 8, flipped, flipped)[0]
assert np.isclose(torque_minus, -torque_plus, rtol=1e-6)

# Unequal electrodes: geometric mean, and each torque set by the other lead.
other = (0.6, -1.0)
gp2, gap2 = collinear(8, other, other)
p_other = np.sqrt((gp2 - gap2) / (gp2 + gap2))
gpx, gapx = collinear(8, lead, other)
on_r, on_l = in_plane_torques(theta_test, 8, lead, other)
assert np.isclose(np.sqrt(-on_r * on_l),
                  root(gpx, gapx) * np.sin(theta_test) / 4, rtol=1e-4)
assert np.isclose(-on_r / on_l, p_chain / p_other, rtol=1e-4)
unequal_ratio = -on_r / on_l

# Several independent channels: the formula becomes an upper bound.
sum_p = sum_ap = sum_torque = 0.0
for shift in (-0.35, 0.0, 0.6):
    channel = (lead[0] + shift, lead[1] + shift)
    c_p, c_ap = collinear(8, channel, channel)
    c_torque = in_plane_torques(np.pi / 2, 8, channel, channel)[0]
    assert c_torque > 0
    sum_p, sum_ap, sum_torque = sum_p + c_p, sum_ap + c_ap, sum_torque + c_torque
upper = root(sum_p, sum_ap) / 4
lower = (sum_p - sum_ap) / 4
assert lower < sum_torque < upper / 1.005

# Worked junction: rough values typical of CoFeB/MgO memory cells.
hbar, e, kb = const.hbar, const.e, const.k
diameter_nm, ra_ohm_um2, tmr = 60.0, 5.0, 1.20
barrier_nm, free_nm, temperature, bias = 1.0, 1.5, 300.0, 0.1
area_um2 = np.pi * (diameter_nm * 1e-3)**2 / 4
r_p = ra_ohm_um2 / area_um2
r_ap = r_p * (1 + tmr)
g_p, g_ap = 1 / r_p, 1 / r_ap
g_root = root(g_p, g_ap)
torkance = hbar * g_root / (4 * e)
pol = np.sqrt((g_p - g_ap) / (g_p + g_ap))

# Rebuild the torque from four spin-resolved currents and spin balance.
density = np.array([1 + pol, 1 - pol])
signs = np.array([1, -1])
scale = g_p / np.sum(density**2)
cosine = np.cos(theta_test)
rates = scale * np.outer(density, density) * (1 + np.outer(signs, signs)*cosine)/2
flux_l = hbar / (2*e) * np.sum(signs[:, None] * rates)
flux_r = hbar / (2*e) * np.sum(signs[None, :] * rates)
balance = np.linalg.solve([[1, -cosine], [-cosine, 1]], [flux_l, -flux_r])
assert np.allclose(balance, [torkance, -torkance], rtol=1e-10)

current_90 = (g_p + g_ap) / 2 * bias
torque_90 = torkance * bias
spin_per_electron = torque_90 / (current_90 / e) / (hbar / 2)
assert np.isclose(spin_per_electron, pol, rtol=1e-10)

# Sizes of neglected effects; the inputs here are rough assumptions.
mismatch = 1.2
mismatch_factor = np.sqrt(mismatch)
series_ohm = 50.0
series_factor = root(1/(r_p - series_ohm), 1/(r_ap - series_ohm)) / g_root
half_bias = 0.5


def biased_factor(voltage):
    tmr_v = tmr / (1 + (voltage / half_bias)**2)
    return root(g_p, g_p / (1 + tmr_v)) / g_root


field_mv_cm = bias / (barrier_nm * 1e-7) / 1e6
barrier_ev, mass_ratio = 1.0, 0.4
kappa = np.sqrt(2*mass_ratio*const.m_e*barrier_ev*e) / hbar * 1e-9
slope = kappa * barrier_nm / barrier_ev
kt_ev = kb * temperature / e
energy = np.linspace(-40 * kt_ev, 40 * kt_ev, 40001)
window = 1 / (4 * kt_ev * np.cosh(energy / (2 * kt_ev))**2)
smear = np.trapezoid(window*np.exp(slope*energy), energy) if hasattr(
    np, "trapezoid") else np.trapz(window*np.exp(slope*energy), energy)
assert np.isclose(smear, np.pi*kt_ev*slope/np.sin(np.pi*kt_ev*slope), rtol=1e-5)

# Free-electron electrode: precession phases of the tunnelling channels.
# Channels are weighted by barrier decay alone; the spin-dependent transmission
# amplitudes and phases at the electrode surface are left out. Full wave matching
# gives a surviving part of about 0.7-0.8 at 1.5 nm and 0.02 at 100 nm.
# This electrode illustrates precession; it does not model the worked junction.
k_major, k_minor = 10.5, 4.4
channels = area_um2 * 1e6 * k_major**2 / (4 * np.pi)
transmission = g_p * const.h / e**2 / channels
points = 400000
q_squared = (np.arange(points) + 0.5) * k_minor**2 / points
weight = np.exp(-2 * barrier_nm * (np.sqrt(kappa**2 + q_squared) - kappa))
phase_rate = np.sqrt(k_major**2 - q_squared) - np.sqrt(k_minor**2 - q_squared)


def surviving(depth_nm):
    return abs(np.sum(weight*np.exp(1j*phase_rate*depth_nm)) / np.sum(weight))


# At great depth the surviving part must fall as 1/depth with this coefficient.
norm = np.sum(weight) * k_minor**2 / points
coefficient = 1 / (norm * (1/k_minor - 1/k_major) / 2)
assert np.isclose(surviving(100.0) * 100.0, coefficient, rtol=0.03)
decay_nm = 0.5
decayed = np.exp(-free_nm / decay_nm)

print("CHAIN TEST (hbar = e = hopping = 1)")
print(f"lead site energies, along/against moment: {lead[0]:.1f}, {lead[1]:.1f}")
print(f"barrier site energy: {BARRIER_ENERGY:.1f}; angle: 70 degrees")
for sites, error in zip(thicknesses, errors):
    print(f"barrier sites {sites}: relative error of torque formula {error:.1e}")
print(f"polarization of lead from conductances: {p_chain:.4f}")
print(f"polarization of second lead: {p_other:.4f}")
print(f"unequal leads, torque ratio |T_R/T_L|: {unequal_ratio:.4f}")
print(f"reversed polarization, torque ratio: {torque_minus/torque_plus:.4f}")
print(f"three channels, torque / formula: {sum_torque/upper:.4f}")
print(f"three channels, lower bound / formula: {lower/upper:.4f}")
print("WORKED JUNCTION")
print(f"diameter: {diameter_nm:.0f} nm")
print(f"resistance-area product: {ra_ohm_um2:.1f} ohm um2")
print(f"magnetoresistance: {100*tmr:.0f} %")
print(f"area: {area_um2*1e3:.3f} e-3 um2")
print(f"R_P: {r_p:.0f} ohm")
print(f"R_AP: {r_ap:.0f} ohm")
print(f"G_P: {g_p*1e3:.4f} mS")
print(f"G_AP: {g_ap*1e3:.4f} mS")
print(f"sqrt(G_P^2-G_AP^2): {g_root*1e3:.4f} mS")
print(f"polarization magnitude: {pol:.4f}")
print(f"torkance at 90 degrees: {torkance*1e20:.3f} e-20 N m/V")
print(f"same torkance: {g_root*1e3/2:.4f} (hbar/2e) per kilo-ohm")
print(f"bias: {bias:.1f} V")
print(f"current at 90 degrees: {current_90*1e6:.2f} uA")
print(f"torque at 90 degrees: {torque_90*1e21:.3f} e-21 N m")
print(f"spin delivered per electron: {spin_per_electron:.4f} hbar/2")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"channel spread with p of one sign, lowest torque / formula: {(g_p-g_ap)/g_root:.3f}")
print(f"p_L/p_R = {mismatch:.1f}, torque on R / formula: {mismatch_factor:.3f}")
print(f"series {series_ohm:.0f} ohm removed, torkance factor: {series_factor:.3f}")
print(f"assumed bias halving magnetoresistance: {half_bias:.1f} V")
print(f"formula factor at {bias:.1f} V: {biased_factor(bias):.4f}")
print(f"formula factor at {half_bias:.1f} V: {biased_factor(half_bias):.4f}")
print(f"barrier thickness: {barrier_nm:.1f} nm; field: {field_mv_cm:.2f} MV/cm")
print(f"barrier height: {barrier_ev:.1f} eV; mass: {mass_ratio:.1f} m_e")
print(f"thermal smearing factor at {temperature:.0f} K: {smear:.4f}")
print(f"assumed electrode wave numbers: {k_major:.1f}, {k_minor:.1f} nm^-1")
print(f"mean transmission per channel: {transmission:.1e}")
print(f"clean layer {free_nm:.1f} nm, surviving part (barrier weights only): {surviving(free_nm):.3f}")
print(f"clean layer 100 nm, surviving part (barrier weights only): {surviving(100.0):.3f}")
print(f"decay length {decay_nm:.1f} nm, surviving part: {decayed:.3f}")
print("verified")
```

Running it gives:

```
CHAIN TEST (hbar = e = hopping = 1)
lead site energies, along/against moment: 0.0, -1.6
barrier site energy: 3.0; angle: 70 degrees
barrier sites 2: relative error of torque formula 3.8e-03
barrier sites 4: relative error of torque formula 8.3e-05
barrier sites 6: relative error of torque formula 1.8e-06
barrier sites 8: relative error of torque formula 3.8e-08
polarization of lead from conductances: 0.4375
polarization of second lead: 0.2947
unequal leads, torque ratio |T_R/T_L|: 1.4843
reversed polarization, torque ratio: -1.0000
three channels, torque / formula: 0.9342
three channels, lower bound / formula: 0.4385
WORKED JUNCTION
diameter: 60 nm
resistance-area product: 5.0 ohm um2
magnetoresistance: 120 %
area: 2.827 e-3 um2
R_P: 1768 ohm
R_AP: 3890 ohm
G_P: 0.5655 mS
G_AP: 0.2570 mS
sqrt(G_P^2-G_AP^2): 0.5037 mS
polarization magnitude: 0.6124
torkance at 90 degrees: 8.288 e-20 N m/V
same torkance: 0.2518 (hbar/2e) per kilo-ohm
bias: 0.1 V
current at 90 degrees: 41.13 uA
torque at 90 degrees: 8.288 e-21 N m
spin delivered per electron: 0.6124 hbar/2
NEGLECTED EFFECTS (rough inputs)
channel spread with p of one sign, lowest torque / formula: 0.612
p_L/p_R = 1.2, torque on R / formula: 1.095
series 50 ohm removed, torkance factor: 1.033
assumed bias halving magnetoresistance: 0.5 V
formula factor at 0.1 V: 0.9943
formula factor at 0.5 V: 0.8764
barrier thickness: 1.0 nm; field: 1.00 MV/cm
barrier height: 1.0 eV; mass: 0.4 m_e
thermal smearing factor at 300 K: 1.0116
assumed electrode wave numbers: 10.5, 4.4 nm^-1
mean transmission per channel: 5.9e-04
clean layer 1.5 nm, surviving part (barrier weights only): 0.873
clean layer 100 nm, surviving part (barrier weights only): 0.041
decay length 0.5 nm, surviving part: 0.050
verified
```
